# Why Reweighted Energy Minimization Fails on a Fixed Sample: a numerical check

```python
"""
Result under test: on a fixed finite sample the reweighted energy can fall
without limit, through collapse of the weights onto one configuration.
The variance is bounded by zero, but its reweighted form also has a false
zero at full collapse; with equal weights only the exact state gives zero.

Model: d coordinates in a harmonic trap, psi_a = exp(-a r^2/2), exact at a=1.
Units: energy hbar*omega, length sqrt(hbar/(m*omega)).
a0 = sampling parameter, s = r^2 of a configuration, N = sample size,
share = normalized weight, N_eff = 1/sum(share^2).
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.special import logsumexp
from scipy.stats import gamma

A0, N = 0.7, 1000
rng = np.random.default_rng(2024)


def draw(d):
    """Independent configurations from |psi_a0|^2."""
    return rng.normal(0.0, np.sqrt(0.5 / A0), size=(N, d))


def local_energy(a, d, s):
    return a * d / 2 + (1 - a * a) * s / 2


def shares(a, s):
    logw = -(a - A0) * s
    w = np.exp(logw - logw.max())
    return w / w.sum()


def energy(a, d, s):
    return float(shares(a, s) @ local_energy(a, d, s))


def variance(a, d, s):
    p, e = shares(a, s), local_energy(a, d, s)
    return float(p @ (e - p @ e) ** 2)


def slope(a, d, s):
    p = shares(a, s)
    mean = p @ s
    spread = p @ (s - mean) ** 2
    return float(d / 2 - a * mean - (1 - a * a) * spread / 2)


def n_eff(a, s):
    return float(1 / np.sum(shares(a, s) ** 2))


def radial_grid(rate, d):
    """Grid in s and log of the unnormalized density s^(d/2-1) exp(-rate s)."""
    s = np.linspace(1e-6, 5 * d / (2 * rate) + 20, 100001)
    return s, (d / 2 - 1) * np.log(s) - rate * s


def log_integral(rate, d):
    s, logp = radial_grid(rate, d)
    return logsumexp(logp) + np.log(s[1] - s[0])


print(f"a0 = {A0}, N = {N}; a, N_eff, Wmax dimensionless")
print("energy: hbar*omega, variance: (hbar*omega)^2, s: hbar/(m*omega)")

tables = {30: (0.7, 1.0, 1.5, 2.0, 4.0, 6.0),
          300: (0.7, 0.8, 0.9, 1.0, 1.5, 2.0)}

for d, a_values in tables.items():
    x = draw(d)
    s = np.sum(x * x, axis=1)
    ground = d / 2

    # Local energy from a finite-difference Laplacian of the wave function.
    a_test, h = 1.7, 3e-4
    x0 = x[0]

    def psi_ratio(y):
        return np.exp(-a_test * (y @ y - x0 @ x0) / 2)

    lap = 0.0
    for k in range(d):
        step = np.zeros(d)
        step[k] = h
        lap += (psi_ratio(x0 + step) + psi_ratio(x0 - step) - 2) / h**2
    assert abs(-lap / 2 + s[0] / 2 - local_energy(a_test, d, s[0])) < 1e-3

    # Exact energy by quadrature, with Laplacian and gradient kinetic forms.
    for a in (0.7, 1.0, 2.0):
        sg, logp = radial_grid(a, d)
        p = np.exp(logp - logsumexp(logp))
        exact = d * (a + 1 / a) / 4
        assert abs(p @ local_energy(a, d, sg) - exact) < 1e-6 * d
        assert abs(p @ ((a * a + 1) * sg / 2) - exact) < 1e-6 * d

    # Large-sample effective fraction from explicit integrals.
    for a in (0.8, 1.0, 1.5):
        numeric = np.exp(2 * log_integral(a, d) - log_integral(A0, d)
                         - log_integral(2 * a - A0, d))
        formula = (1 - ((a - A0) / a) ** 2) ** (d / 2)
        assert abs(numeric / formula - 1) < 1e-6

    # Slope against central differences of the sampled energy.
    for a in (0.8, 1.0, 1.3):
        fd = (energy(a + 1e-5, d, s) - energy(a - 1e-5, d, s)) / 2e-5
        assert abs(fd - slope(a, d, s)) < 1e-3

    order = np.sort(s)
    s1, gap = order[0], order[1] - order[0]
    bound = max(1.0, d / s1 - 1)
    fraction = (1 - (1 - A0) ** 2) ** (d / 2)
    chance = -np.expm1(N * np.log1p(-gamma.cdf(s1, d / 2, scale=1 / A0)))
    print(f"--- d = {d}, exact ground energy {ground:.1f}")
    print(f"smallest s {s1:.4f}, gap to next {gap:.4f}, d/2 = {d/2:.1f}")
    print(f"probability of a smallest s this low or lower: {chance:.3f}")
    print(f"large-sample N_eff/N at a=1: {fraction:.3e}")
    print(f"surely below ground energy for a > {bound:.4f}")
    print("    a   E_exact     E_rew    N_eff    Wmax    var_rew   var_equal")
    for a in a_values:
        print(f"{a:5.2f} {d*(a+1/a)/4:9.3f} {energy(a, d, s):9.3f}"
              f" {n_eff(a, s):8.2f} {shares(a, s).max():7.4f}"
              f" {variance(a, d, s):10.3e} {np.var(local_energy(a, d, s)):10.3e}")

    # One-configuration upper bound and certain violation of the true bound.
    scan = np.linspace(1.001, 12, 3000)
    sampled = np.array([energy(a, d, s) for a in scan])
    single = local_energy(scan, d, s1)
    assert np.all(sampled <= single + 1e-8 * (1 + np.abs(single)))
    assert np.all(sampled[scan > bound + 1e-3] < ground)
    above = scan[sampled >= ground]
    if above.size:
        print(f"last a with E_rew above ground energy: {above.max():.3f}")
    else:
        print("E_rew is below ground energy for every scanned a > 1")

    # Stationary points of the sampled energy.
    grid = np.linspace(A0, 4.0, 1651)
    g = np.array([slope(a, d, s) for a in grid])
    turns = np.where(g[:-1] * g[1:] < 0)[0]
    print(f"stationary points of E_rew for a in [0.7, 4]: {len(turns)}")
    for i in turns:
        root = brentq(slope, grid[i], grid[i + 1], args=(d, s))
        kind = "minimum" if g[i] < 0 else "maximum"
        print(f"  {kind} at a = {root:.4f}, E_rew = {energy(root, d, s):.4f}")
    print(f"slope of E_rew at a=1: {slope(1.0, d, s):.4f} hbar*omega")

    # Collapse: find where one configuration carries 99 percent.
    top = A0 + np.log(1e6) / gap
    a99 = brentq(lambda a: shares(a, s).max() - 0.99, A0, top)
    for a in (1.5, a99, top):
        floor = 1 / (1 + (N - 1) * np.exp(-(a - A0) * gap))
        assert shares(a, s)[np.argmin(s)] >= floor - 1e-12
    print(f"one weight reaches 0.99 at a = {a99:.3f},"
          f" E_rew there {energy(a99, d, s):.3f}")

    # Collapse alone need not put the energy below the ground state, so the
    # comparison is made beyond both the collapse and the certain violation.
    a_low = 1.5 * max(a99, bound)
    gradient_form = shares(a_low, s) @ ((a_low**2 + 1) * s / 2)
    assert energy(a_low, d, s) < ground < gradient_form
    print(f"at a = {a_low:.3f}: E_rew {energy(a_low, d, s):.3f},"
          f" one configuration alone {local_energy(a_low, d, s1):.3f}")
    print(f"  exact {d*(a_low+1/a_low)/4:.3f},"
          f" gradient form on sample {gradient_form:.3f}")

    # False zero of the reweighted variance, absent with equal weights.
    far = A0 + 60 / gap
    equal_far = np.var(local_energy(far, d, s))
    assert variance(far, d, s) < 1e-6
    assert equal_far > np.var(local_energy(A0, d, s))
    print(f"at a = {far:.2f}: var_rew {variance(far, d, s):.1e},"
          f" var_equal {equal_far:.1e}")
    best = minimize_scalar(lambda a: np.var(local_energy(a, d, s)),
                           bounds=(0.3, 5), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(best.x - 1) < 1e-5

    # Equal-weight energy has a maximum close to a0 instead of a minimum.
    peak = minimize_scalar(lambda a: -np.mean(local_energy(a, d, s)),
                           bounds=(0.1, 5), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(peak.x - d / (2 * s.mean())) < 1e-5
    assert abs(peak.x - A0) < 0.05
    print(f"equal weights: variance minimal at a = {best.x:.6f},"
          f" energy maximal at a = {peak.x:.4f}")

# Repeated samples: is the outcome typical or an accident of one sample?
repeats = 200
a_grid = np.linspace(A0, 2.0, 131)
survival = {}
print(f"--- {repeats} independent samples for each d; fractions with")
print("    (i) a minimum within 0.1 of a=1, (ii) E_rew(a=2) below ground")
for d in (30, 300):
    near_one, below, smallest = 0, 0, []
    for _ in range(repeats):
        x = draw(d)
        s = np.sum(x * x, axis=1)
        smallest.append(s.min())
        w = np.exp(-np.outer(a_grid - A0, s - s.min()))
        mean_s = (w @ s) / w.sum(axis=1)
        e = a_grid * d / 2 + (1 - a_grid**2) * mean_s / 2
        dip = (e[1:-1] < e[:-2]) & (e[1:-1] < e[2:])
        near_one += bool(np.any(dip & (np.abs(a_grid[1:-1] - 1) < 0.1)))
        below += bool(e[-1] < d / 2)
    survival[d] = near_one / repeats
    print(f"d={d}: (i) {survival[d]:.3f}, (ii) {below/repeats:.3f}")
    median = gamma.ppf(-np.expm1(np.log(0.5) / N), d / 2, scale=1 / A0)
    assert abs(np.median(smallest) / median - 1) < 0.05
assert survival[300] < survival[30]

# Larger samples postpone certain failure only slowly.
limits = []
for size in (10**3, 10**6, 10**9):
    p_median = -np.expm1(np.log(0.5) / size)
    s_med = gamma.ppf(p_median, 15, scale=1 / A0)
    limits.append(30 / s_med - 1)
    print(f"d=30, N={size:.0e}: median smallest s {s_med:.3f},"
          f" failure sure for a > {limits[-1]:.3f}")
assert limits[0] < limits[1] < limits[2]

print("all assertions hold")
```

Running it gives:

```
a0 = 0.7, N = 1000; a, N_eff, Wmax dimensionless
energy: hbar*omega, variance: (hbar*omega)^2, s: hbar/(m*omega)
--- d = 30, exact ground energy 15.0
smallest s 5.9412, gap to next 2.1959, d/2 = 15.0
probability of a smallest s this low or lower: 0.030
large-sample N_eff/N at a=1: 2.430e-01
surely below ground energy for a > 4.0495
    a   E_exact     E_rew    N_eff    Wmax    var_rew   var_equal
 0.70    15.964    15.854  1000.00  0.0010  1.881e+00  1.881e+00
 1.00    15.000    15.000   231.58  0.0325  3.155e-30  0.000e+00
 1.50    16.250    17.194     3.80  0.5008  3.513e+00  1.130e+01
 2.00    18.750    20.517     1.26  0.8882  3.129e+00  6.508e+01
 4.00    31.875    15.428     1.00  0.9992  2.205e-01  1.627e+03
 6.00    46.250   -13.971     1.00  1.0000  1.319e-02  8.857e+03
last a with E_rew above ground energy: 4.045
stationary points of E_rew for a in [0.7, 4]: 2
  minimum at a = 0.9857, E_rew = 14.9984
  maximum at a = 2.5793, E_rew = 21.7313
slope of E_rew at a=1: 0.2268 hbar*omega
one weight reaches 0.99 at a = 2.894, E_rew there 21.410
at a = 6.074: E_rew -15.520, one configuration alone -15.520
  exact 46.791, gradient form on sample 112.575
at a = 28.02: var_rew 6.5e-21, var_equal 4.4e+06
equal weights: variance minimal at a = 1.000000, energy maximal at a = 0.7144
--- d = 300, exact ground energy 150.0
smallest s 167.8452, gap to next 0.0927, d/2 = 150.0
probability of a smallest s this low or lower: 0.890
large-sample N_eff/N at a=1: 7.181e-07
surely below ground energy for a > 1.0000
    a   E_exact     E_rew    N_eff    Wmax    var_rew   var_equal
 0.70   159.643   159.988  1000.00  0.0010  1.977e+01  1.977e+01
 0.80   153.750   154.217   139.47  0.0306  6.526e+00  9.852e+00
 0.90   150.833   151.791    19.38  0.1304  6.853e-01  2.744e+00
 1.00   150.000   150.000     7.46  0.2414  8.078e-28  0.000e+00
 1.50   162.500   119.890     2.29  0.4829  5.104e-01  1.188e+02
 2.00   187.500    48.108     2.04  0.5238  3.132e-01  6.842e+02
E_rew is below ground energy for every scanned a > 1
stationary points of E_rew for a in [0.7, 4]: 0
slope of E_rew at a=1: -22.0400 hbar*omega
one weight reaches 0.99 at a = 50.249, E_rew there -204282.401
at a = 75.374: E_rew -465390.957, one configuration alone -465390.699
  exact 5654.022, gradient form on sample 476864.857
at a = 647.68: var_rew 3.3e-18, var_equal 1.3e+13
equal weights: variance minimal at a = 1.000000, energy maximal at a = 0.6956
--- 200 independent samples for each d; fractions with
    (i) a minimum within 0.1 of a=1, (ii) E_rew(a=2) below ground
d=30: (i) 0.985, (ii) 0.125
d=300: (i) 0.030, (ii) 1.000
d=30, N=1e+03: median smallest s 7.974, failure sure for a > 2.762
d=30, N=1e+06: median smallest s 4.297, failure sure for a > 5.981
d=30, N=1e+09: median smallest s 2.509, failure sure for a > 10.955
all assertions hold
```
